**The result being annotated.** Photons are absorbed along $x$ as a Poisson process with mean density

$$\lambda(x;x_0)=n_0\left[1+V\cos\frac{2\pi(x-x_0)}{p}\right],\qquad 0<V<1,$$

per unit length. The density $n_0$, visibility $V$ and period $p$ are known, and the grating position $x_0$ is not. Let $T$ be an estimate of $x_0$ computed from the photons absorbed in one period. If $T$ has finite variance and is locally unbiased at the true position $x_1$, then

$$\operatorname{Var}T\;\ge\;\frac{p}{4\pi^2n_0\left(1-\sqrt{1-V^2}\right)} .$$

The comments below use the abbreviations $k=2\pi/p$, $s=\sqrt{1-V^2}$, $\theta=k(x-x_1)$ and $\Lambda=n_0p$. The number $\Lambda$ is the mean count in one period. Integrals over $x$ run over one period, and $E_{x_0}$ denotes a mean taken when the grating sits at $x_0$. Variances are taken at $x_0=x_1$.

---

**1. On "Poisson".** The premise has two parts. The number $N$ of absorbed photons is Poisson distributed with mean $\int\lambda\,dx=\Lambda$. Given $N$, the positions $x_1',\dots,x_N'$ are independent, each with probability density $\lambda(x;x_0)/\Lambda$. The cosine integrates to zero over a full period, so $\Lambda$ does not depend on $x_0$. The count alone therefore says nothing about the position, and all information sits in where the photons land.

**2. On "unbiased".** The word needs a local meaning here, because no finite-variance estimate is unbiased on an interval of positions, however short. To see this, write the mean of $T$ as

$$m(x_0)=E_{x_0}[T]=e^{-\Lambda}\sum_{N=0}^{\infty}\frac1{N!}\int T\prod_{i=1}^N\lambda(x_i';x_0)\,dx_1'\cdots dx_N' .$$

Replace $x_0$ by a complex number $z$. Since $|\cos k(x-z)|\le\cosh(k\,\mathrm{Im}\,z)$ and $\lambda(x;x_1)\ge n_0(1-V)$,

$$|\lambda(x;z)|\le c\,\lambda(x;x_1),\qquad c=\frac{1+V\cosh(k\,\mathrm{Im}\,z)}{1-V}.$$

The series is thus dominated by $E_{x_1}[|T|c^N]$. By the Cauchy–Schwarz inequality this is at most $\sqrt{E_{x_1}[T^2]\,E_{x_1}[c^{2N}]}$, which is finite because $E_{x_1}[c^{2N}]=e^{\Lambda(c^2-1)}$. The bound is uniform on bounded sets of $z$, so $m(z)$ is analytic in the whole plane. If $m(x_0)=x_0$ held on an interval, the identity theorem would extend it to every $x_0$. But $\lambda$ is unchanged when $x_0$ grows by $p$, so $m$ is periodic, and $x_0$ is not. This is a contradiction.

The workable premise is local unbiasedness at $x_1$:

$$m(x_1)=x_1,\qquad m'(x_1)=1 .$$

The estimate is right on average at the true position and follows a small shift of the image one to one. The second condition carries the weight. A procedure that prints at a fixed place regardless of the image has zero variance, but it has $m'=0$ and is excluded.

**3. On comparing two positions.** Instead of differentiating a likelihood under an expectation, compare the positions $x_1$ and $x_1+\delta$ and let $\delta\to0$ at the end. The ratio of the probabilities of one and the same set of photons is

$$L=\prod_{i=1}^{N}\frac{\lambda(x_i';x_1+\delta)}{\lambda(x_i';x_1)} .$$

The factors $e^{-\Lambda}$ cancel, since both positions have the same mean count. The denominator cannot vanish because $V<1$. For any statistic $T$ with finite variance at $x_1$, $E_{x_1+\delta}[T]=E_{x_1}[TL]$. With $T=1$ this gives $E_{x_1}[L]=1$.

**4. On the second moment of the ratio.** Given $N$, the factors of $L^2$ are independent and share the mean

$$q=\frac1\Lambda\int\frac{\lambda(x;x_1+\delta)^2}{\lambda(x;x_1)}\,dx .$$

Averaging over the Poisson count gives

$$E_{x_1}[L^2]=\sum_{N=0}^\infty e^{-\Lambda}\frac{\Lambda^N}{N!}q^N=e^{\Lambda(q-1)} .$$

The exponent can be written as a square. Expanding $(\lambda_\delta-\lambda_0)^2/\lambda_0=\lambda_\delta^2/\lambda_0-2\lambda_\delta+\lambda_0$, with $\lambda_\delta=\lambda(x;x_1+\delta)$ and $\lambda_0=\lambda(x;x_1)$, and integrating gives $\Lambda q-2\Lambda+\Lambda$. Hence

$$E_{x_1}[(L-1)^2]=E_{x_1}[L^2]-1=e^{J(\delta)}-1,\qquad J(\delta)=\int\frac{(\lambda_\delta-\lambda_0)^2}{\lambda_0}\,dx .$$

**5. On where the inequality enters.** Because $E_{x_1}[L-1]=0$, a constant may be subtracted from $T$ without changing the following mean:

$$m(x_1+\delta)-m(x_1)=E_{x_1}\big[(T-m(x_1))(L-1)\big].$$

The Cauchy–Schwarz inequality then gives

$$\big[m(x_1+\delta)-m(x_1)\big]^2\le\operatorname{Var}T\,\left(e^{J(\delta)}-1\right).$$

Divide by $\delta^2$ and let $\delta\to0$. The left side tends to $m'(x_1)^2$. On the right, $J\to0$, so $(e^J-1)/\delta^2$ has the same limit as $J/\delta^2$. Calling that limit $\mathcal I$, the Fisher information,

$$\operatorname{Var}T\ge\frac{m'(x_1)^2}{\mathcal I},\qquad \mathcal I=\lim_{\delta\to0}\frac{J(\delta)}{\delta^2}.$$

Local unbiasedness turns the numerator into 1. The form with $m'$ is kept for comment 12.

**6. On the information as an integral.** The difference quotient of the density converges uniformly in $x$:

$$\frac{\lambda_\delta-\lambda_0}{\delta}=n_0V\,\frac{\cos(\theta-k\delta)-\cos\theta}{\delta}\;\longrightarrow\;n_0Vk\sin\theta .$$

The denominator $\lambda_0$ is bounded below by $n_0(1-V)$, so the limit may be taken inside the integral. With $dx=d\theta/k$,

$$\mathcal I=n_0k\int_0^{2\pi}\frac{V^2\sin^2\theta}{1+V\cos\theta}\,d\theta .$$

The steep flanks, where $\sin^2\theta$ is large, contribute through their slope. The denominator weights the contribution further: at equal slope, a darker place counts for more because its Poisson noise is smaller.

**7. On evaluating the integral.** Split the numerator so that the denominator divides most of it:

$$V^2\sin^2\theta=(1-V^2\cos^2\theta)-(1-V^2)=(1-V\cos\theta)(1+V\cos\theta)-s^2 .$$

Therefore

$$\frac{V^2\sin^2\theta}{1+V\cos\theta}=1-V\cos\theta-\frac{s^2}{1+V\cos\theta}.$$

The first term integrates to $2\pi$ and the second to zero. For the third, shift the range to $(-\pi,\pi)$ and set $u=\tan(\theta/2)$, so that $d\theta=2\,du/(1+u^2)$ and $\cos\theta=(1-u^2)/(1+u^2)$:

$$\int_{-\pi}^{\pi}\frac{d\theta}{1+V\cos\theta}=\int_{-\infty}^{\infty}\frac{2\,du}{(1+V)+(1-V)u^2}=\frac{2\pi}{\sqrt{(1+V)(1-V)}}=\frac{2\pi}{s}.$$

The whole integral is $2\pi-s^2\cdot2\pi/s=2\pi(1-s)$. Hence

$$\mathcal I=2\pi n_0k(1-s)=\frac{4\pi^2n_0(1-s)}{p}=k^2\Lambda(1-s),$$

and $\operatorname{Var}T\ge1/\mathcal I$ is the stated result.

**8. On reading the formula.** In terms of the mean count, the smallest standard deviation permitted by the bound is

$$\sigma_{\min}=\frac{p}{2\pi\sqrt{\Lambda(1-s)}} .$$

- *Low visibility.* Since $1-s=V^2/(1+s)$, the factor $1-s$ tends to $V^2/2$ in ratio as $V\to0$. The permitted standard deviation then grows as $1/V$.
- *High visibility.* As $V\to1$, $s\to0$ and $\sigma_{\min}\to p/(2\pi\sqrt\Lambda)$. Even a fully modulated image leaves a finite positional uncertainty at finite dose.
- *Several periods.* If $M$ periods share one $x_0$ and all their photons are used, $J$ is an integral over a range $M$ times as long. The information is multiplied by $M$ and the variance bound is divided by $M$.

**9. On whether the bound can be raised.** It cannot, under the stated premises, because one locally unbiased estimate reaches it. Take

$$T^*=x_1+\frac1{\mathcal I}\sum_{i=1}^{N}g(x_i'),\qquad g(x)=\frac{kV\sin\theta}{1+V\cos\theta}.$$

For a Poisson process, Campbell's theorem gives the mean of such a sum as $\int g\lambda\,dx$ and its variance as $\int g^2\lambda\,dx$, for bounded $g$. When the grating sits at $x_0=x_1+\delta$, expand $\cos(\theta-k\delta)=\cos\theta\cos k\delta+\sin\theta\sin k\delta$. Terms odd in $\theta$ integrate to zero, which leaves

$$E_{x_0}\Big[\sum_i g(x_i')\Big]=n_0\sin(k\delta)\int_0^{2\pi}\frac{V^2\sin^2\theta}{1+V\cos\theta}\,d\theta=2\pi n_0(1-s)\sin k\delta .$$

Dividing by $\mathcal I=2\pi n_0k(1-s)$ yields

$$E_{x_0}[T^*]=x_1+\frac{\sin k(x_0-x_1)}{k}.$$

This equals $x_1$ with slope 1 at $x_0=x_1$, and it is periodic, as comment 2 requires. At $x_0=x_1$ the variance of the sum is

$$\int g^2\lambda\,dx=n_0k\int_0^{2\pi}\frac{V^2\sin^2\theta}{1+V\cos\theta}\,d\theta=\mathcal I,$$

so $\operatorname{Var}T^*=\mathcal I/\mathcal I^2=1/\mathcal I$. The construction contains $x_1$ itself. It proves that the local bound is attained at that point, and it does not supply a procedure for an unknown position.

**10. On using the fundamental Fourier component instead.** Replace $g$ by $\sin\theta$. The mean of $\sum_i\sin\theta_i$ then has slope $\int\sin\theta\;n_0Vk\sin\theta\,dx=\pi n_0V$ with respect to $x_0$. Its variance is $\int\sin^2\theta\;\lambda\,dx=n_0p/2$. Dividing the sum by its slope at $x_1$ and adding $x_1$ gives a locally unbiased estimate with variance

$$\frac{n_0p/2}{(\pi n_0V)^2}=\frac{p}{2\pi^2n_0V^2}.$$

Its ratio to the lower bound is

$$\frac{2(1-s)}{V^2}=\frac{2}{1+s},$$

because $V^2=(1-s)(1+s)$. The ratio rises from 1 at vanishing visibility towards 2 at full visibility. The loss comes from giving photons in the dark regions too little weight: $g$ contains the factor $1/(1+V\cos\theta)$ and the plain sine does not.

**11. On what resist chemistry can and cannot do.** Let the printed position be $T(X,U)$. Here $X$ is the full set of absorbed photons that can influence the pattern, and $U$ collects every other random event: electron paths, reactions, diffusion and development. The premise is that, given $X$, the law of $U$ does not depend on $x_0$. Define $\bar T(X)=E[T\mid X]$. By that premise, $\bar T$ is a function of the photons alone, and it has the same mean as $T$ at every $x_0$. It is therefore locally unbiased if $T$ is. The law of total variance gives

$$\operatorname{Var}T=\operatorname{Var}\bar T+E\big[\operatorname{Var}(T\mid X)\big]\ge\operatorname{Var}\bar T\ge\frac1{\mathcal I}.$$

Chemical randomness can add variance but cannot remove the photon contribution. The premise also shows what would evade the bound:

- a guiding pattern already aligned to the image, which makes $U$ depend on $x_0$;
- photons from outside the counted region, which enlarge $X$ and with it $\mathcal I$;
- a response with $|m'(x_1)|<1$, which lowers the numerator in comment 5.

Random blur shows the loss explicitly. Let each absorption event be displaced by an independent random distance $\eta$ with a symmetric distribution, and record positions modulo $p$. Averaging $\cos(\theta-k\eta)$ over $\eta$ gives $b\cos\theta$ with $b=E[\cos k\eta]$. The displaced events again form a Poisson process, with visibility $|b|V\le V$. Since $1-\sqrt{1-b^2V^2}\le1-\sqrt{1-V^2}$, the information does not increase. The $V$ in the bound on the complete process is the visibility of the absorbed image, before blur.

**12. On a statement that holds around the whole period.** A printed grating has a position $\hat x$ defined modulo $p$. Suppose the process has no preferred origin, so that the law of the error $e=\hat x-x_0$, taken modulo $p$, is the same for every $x_0$. Apply comment 5 to the statistic $Y=\sin k(\hat x-x_1)$. At $x_0=x_1+\delta$ its mean is

$$E[\sin(ke+k\delta)]=E[\sin ke]\cos k\delta+C\sin k\delta,\qquad C=E[\cos ke].$$

The slope at $\delta=0$ is $kC$. The inequality with general slope, together with $\mathcal I=k^2\Lambda(1-s)$, gives

$$\operatorname{Var}[\sin ke]\ge\frac{k^2C^2}{\mathcal I}=\frac{C^2}{\Lambda(1-s)} .$$

This needs no unbiased estimate and no choice of branch for the position. To leading order in small errors, $\sin ke$ becomes $ke$ and $C$ becomes 1, which returns $\operatorname{Var}e\ge1/\mathcal I$.

**13. On turning dose into $n_0$.** Let the incident photons be Poisson distributed with mean energy per area $D$, averaged over a period, at wavelength $\lambda_0$. Their mean number per area is $D\lambda_0/(hc)$. Take normal incidence, a single pass, no reflection, and attenuation by absorption alone. A film of thickness $t$ and attenuation length $\ell_a$ then absorbs each photon independently with probability $A=1-e^{-t/\ell_a}$. Independent selection from a Poisson process leaves a Poisson process, so for a line segment of length $\ell$

$$n_0=\frac{D\lambda_0}{hc}\,A\,\ell .$$

The lateral image is taken to be the same at every depth and along the segment. The depth and lengthwise coordinates then have a law independent of $x_0$, so they belong to $U$ in comment 11 and add no information.

Doubling the absorption coefficient halves $\ell_a$. With $a=t/\ell_a$ for the original film, the absorbed fraction grows by

$$\frac{1-e^{-2a}}{1-e^{-a}}=1+e^{-a}<2 .$$

At fixed dose, thickness and visibility, $\sigma_{\min}$ is therefore multiplied by $1/\sqrt{1+e^{-a}}$. This is a smaller improvement than the factor $1/\sqrt2$ that a doubled photon count would give.

**14. Numerical illustration: a model resist film with doubled absorption.** The pitch is $p=$ 28 nm and the wavelength is 13.5 nm. The assumed model parameters are an incident dose of 30 mJ/cm², a film thickness of 20 nm, a reference attenuation length of 200 nm, a visibility of 0.8 and a segment length of 20 nm. The segment's position is taken to depend on photons absorbed in that segment and in one period. The incident photon density is 20.4 nm⁻², and $1-s=$ 0.400.

| Quantity | Reference film | Doubled absorption coefficient |
|---|---:|---:|
| Attenuation length (nm) | 200 | 100 |
| Absorbed fraction | 0.0952 | 0.181 |
| $n_0$ (nm⁻¹) | 38.8 | 73.9 |
| Mean count $\Lambda$ | 1090 | 2070 |
| $\sigma_{\min}$ (nm) | 0.214 | 0.155 |

The doubled coefficient raises the absorbed count by a factor 1.90 and multiplies the smallest permitted standard deviation by 0.725. If the gain is spent on sensitivity instead, the more absorbing film reaches the reference value of $\sigma_{\min}$ at a dose of 15.7 mJ/cm². For this model, a locally unbiased process that receives no other information about the image position cannot place the segment with a standard deviation below 0.155 nm at the full dose.